# Energy-Independent Boundary Conditions for the Two-Valley Dirac Equation: a program that tests the result

```python
"""Boundary conditions of the two-valley Dirac equation.

Result under test: local, energy-independent self-adjoint conditions are
Psi = M Psi, M Hermitian and unitary, {M, J} = 0, J = tau0 x sigma.N.
All such M are P+ x n1.sigma + P- x n2.sigma, P+- = (1 +- nu.tau)/2,
with n1, n2 normal to N. Time reversal leaves M = nu.tau x n.sigma.

Symbols: tau = valley matrices, sigma = sublattice matrices, N = edge normal,
Psi = (A, B, -B', A'), t = hopping (eV), a = lattice constant (nm),
u = zigzag edge-site energy (eV), g = u/t, q = momentum from valley (1/nm).
The half-plane is y > 0; there n_j = (cos theta_j, 0, sin theta_j).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eig_banded, expm, null_space, schur
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(12)
I2, I4 = np.eye(2), np.eye(4)
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
J = np.kron(I2, pauli[1])
Theta = -np.kron(pauli[1], pauli[1])


def dot_pauli(vector):
    return sum(c * s for c, s in zip(vector, pauli))


def time_reverse(matrix):
    return Theta @ matrix.conj() @ Theta.conj().T


def reflection(basis):
    """Reflection that is +1 on the span of the basis columns."""
    frame, _ = np.linalg.qr(basis)
    return 2 * frame @ frame.conj().T - I4


def boundary_matrix(nu, theta1, theta2):
    plus, minus = (I2 + dot_pauli(nu)) / 2, (I2 - dot_pauli(nu)) / 2
    n1 = [np.cos(theta1), 0, np.sin(theta1)]
    n2 = [np.cos(theta2), 0, np.sin(theta2)]
    return np.kron(plus, dot_pauli(n1)) + np.kron(minus, dot_pauli(n2))


def random_vector():
    return rng.normal(size=4) + 1j * rng.normal(size=4)


# ---- Model parameters and the continuum limit of the lattice ----
t, a, u = 3.0, 0.25, 0.6
g = u / t
q_example = -0.2
K = 4 * np.pi / (3 * a)
hv = np.sqrt(3) * t * a / 2
W_valley = np.array([[0, -1], [1, 0]], complex)
to_isotropic = np.block([[I2, 0 * I2], [0 * I2, W_valley]])


def bloch(kx, ky):
    d = a / np.sqrt(3)
    f = np.exp(1j * ky * d) + 2 * np.cos(kx * a / 2) * np.exp(-1j * ky * d / 2)
    return -t * np.array([[0, f], [np.conj(f), 0]])


qx, qy = 0.7e-3, -0.4e-3
lattice_h = np.block([[bloch(K + qx, qy), 0 * I2],
                      [0 * I2, bloch(-K + qx, qy)]])
lattice_h = to_isotropic @ lattice_h @ to_isotropic.conj().T
dirac_h = hv * np.kron(I2, qx * pauli[0] + qy * pauli[1])
assert np.linalg.norm(lattice_h - dirac_h) < 1e-3 * np.linalg.norm(dirac_h)
# Time reversal in the original basis swaps valleys and conjugates.
swap = np.kron(pauli[0], I2)
assert np.allclose(to_isotropic @ swap @ to_isotropic.T, Theta)
assert np.allclose(Theta @ Theta.conj(), I4)

# ---- Classification from current-free subspaces ----
classification_error = 0.0
for _ in range(40):
    # First null vector: equal weights in the two eigenspaces of J.
    w = random_vector()
    up, down = (w + J @ w) / 2, (w - J @ w) / 2
    v1 = up / np.linalg.norm(up) + down / np.linalg.norm(down)
    # Second: null vector in the complement of v1 and J v1.
    rest = null_space(np.vstack([v1.conj(), (J @ v1).conj()]))
    values, vectors = np.linalg.eigh(rest.conj().T @ J @ rest)
    assert values[0] < 0 < values[1]
    phase = np.exp(2j * np.pi * rng.random())
    v2 = rest @ (vectors[:, 0] / np.sqrt(-values[0])
                 + phase * vectors[:, 1] / np.sqrt(values[1]))
    basis = np.column_stack([v1, v2])
    assert np.linalg.norm(basis.conj().T @ J @ basis) < 1e-10
    M = reflection(basis)
    assert np.linalg.norm(M @ J + J @ M) < 1e-10
    # Extract U between J eigenspaces, then rebuild M from its parameters.
    e_plus = np.kron(I2, np.array([[1], [1j]]) / np.sqrt(2))
    e_minus = np.kron(I2, np.array([[1], [-1j]]) / np.sqrt(2))
    U = e_minus.conj().T @ M @ e_plus
    assert np.allclose(U.conj().T @ U, I2)
    triangular, valley = schur(U, output="complex")
    nu = [np.vdot(valley[:, 0], s @ valley[:, 0]).real for s in pauli]
    angles = -np.angle(np.diag(triangular) / 1j)
    error = np.linalg.norm(M - boundary_matrix(nu, *angles))
    classification_error = max(classification_error, error)
    violation = np.linalg.norm(M - time_reverse(M))
    assert abs(violation - 2 * abs(np.trace(U))) < 1e-9
    # No three-dimensional subspace is current-free.
    frame, _ = np.linalg.qr(np.column_stack([random_vector()
                                             for _ in range(3)]))
    assert max(abs(np.linalg.eigvalsh(frame.conj().T @ J @ frame))) > 0.999
assert classification_error < 1e-9

# ---- Time-reversal-invariant family from T-real vectors ----
second_singular = 0.0
for _ in range(40):
    w1, w2 = random_vector(), random_vector()
    v1, v2 = w1 + Theta @ w1.conj(), w2 + Theta @ w2.conj()
    v1 = v1 / np.linalg.norm(v1)
    partner = 1j * J @ v1
    v2 = v2 - v1 * np.vdot(v1, v2) - partner * np.vdot(partner, v2)
    M_T = reflection(np.column_stack([v1, v2]))
    assert np.linalg.norm(M_T @ J + J @ M_T) < 1e-9
    assert np.linalg.norm(M_T - time_reverse(M_T)) < 1e-9
    coefficients = np.array([[np.trace(np.kron(x, y) @ M_T).real / 4
                              for y in pauli] for x in pauli])
    singular = np.linalg.svd(coefficients, compute_uv=False)
    assert abs(singular[0] - 1) < 1e-9
    assert np.linalg.norm(coefficients[:, 1]) < 1e-9
    second_singular = max(second_singular, singular[1])
    rebuilt = sum(coefficients[i, j] * np.kron(pauli[i], pauli[j])
                  for i in range(3) for j in range(3))
    assert np.allclose(rebuilt, M_T)
assert second_singular < 1e-9


def tangent_dimension(matrix, require_time_reversal):
    columns = []
    for x in [I2] + pauli:
        for y in [I2] + pauli:
            X = np.kron(x, y)
            parts = [X @ J + J @ X, X @ matrix + matrix @ X]
            if require_time_reversal:
                parts.append(X - time_reverse(X))
            flat = np.concatenate([p.ravel() for p in parts])
            columns.append(np.concatenate([flat.real, flat.imag]))
    return 16 - np.linalg.matrix_rank(np.array(columns).T, tol=1e-8)


dimension_all = tangent_dimension(M_T, False)
dimension_T = tangent_dimension(M_T, True)
assert (dimension_all, dimension_T) == (4, 3)


# ---- Half-plane bound states by a determinant search ----
def edge_levels(matrix, k):
    """Bound-state energies divided by hbar v, found without the formula."""
    forbidden = null_space(matrix + I4)

    def mismatch(eps):
        kappa = np.sqrt(k * k - eps * eps)
        chi = np.array([k + kappa, eps]) if k > 0 else np.array([eps, k - kappa])
        chi = chi / np.linalg.norm(chi)
        decaying = np.kron(I2, chi.reshape(2, 1))
        return abs(np.linalg.det(forbidden.conj().T @ decaying))

    grid = np.linspace(-0.9999, 0.9999, 500) * abs(k)
    f = np.array([mismatch(x) for x in grid])
    levels = []
    for i in range(1, len(grid) - 1):
        if f[i] < f[i - 1] and f[i] <= f[i + 1]:
            best = minimize_scalar(mismatch, bounds=(grid[i - 1], grid[i + 1]),
                                   method="bounded", options={"xatol": 1e-12})
            if best.fun < 1e-6:
                levels.append(best.x)
    return sorted(levels)


nu_test = np.array([0.36, 0.48, 0.8])
broken_angles = np.radians([50.0, 80.0])
symmetric_angles = np.radians([50.0, 230.0])
found = {}
for name, angles in (("broken", broken_angles), ("symmetric", symmetric_angles)):
    for k in (1.0, -1.0):
        levels = edge_levels(boundary_matrix(nu_test, *angles), k)
        expected = sorted(k * np.cos(x) for x in angles if k * np.sin(x) > 0)
        assert len(levels) == len(expected)
        assert np.allclose(levels, expected, atol=1e-6)
        found[name, k] = levels
assert np.allclose(found["symmetric", 1.0], found["symmetric", -1.0], atol=1e-6)


# ---- Boundary matrices from microscopic edge equations ----
def matrix_from_constraints(rows):
    return reflection(null_space(np.array(rows) @ to_isotropic.conj().T))


M_zigzag = matrix_from_constraints([[1, g, 0, 0], [0, 0, 1, g]])
n_zigzag = np.array([-2 * g, 0, g * g - 1]) / (1 + g * g)
assert np.allclose(M_zigzag, np.kron(pauli[2], dot_pauli(n_zigzag)))
theta_zigzag = np.arctan2(n_zigzag[2], n_zigzag[0])


def armchair_matrix(x0):
    p, m = np.exp(1j * K * x0), np.exp(-1j * K * x0)
    M_edge = matrix_from_constraints([[p, 0, m, 0], [0, p, 0, m]])
    nu_edge = [-np.sin(2 * K * x0), np.cos(2 * K * x0), 0]
    assert np.allclose(M_edge, np.kron(dot_pauli(nu_edge), pauli[1]))
    return M_edge


# ---- Zigzag lattice slab with an edge-site energy ----
def slab_edge_energy(q, edge_energy, second_hop=0.0, rows=1600):
    """In-gap level of the lower edge, measured from the bulk Dirac point."""
    k = K + q
    c = 2 * np.cos(k * a / 2)
    size = 2 * rows
    band = np.zeros((3, size))
    band[0] = -2 * second_hop * np.cos(k * a) - 3 * second_hop
    band[0, 0] += edge_energy
    band[1, 0::2] = -t * c
    band[1, 1:-1:2] = -t
    band[2, :-2] = -second_hop * c
    window = (0.02 * hv * abs(q), 0.9 * hv * abs(q))
    levels = eig_banded(band, lower=True, eigvals_only=True,
                        select="v", select_range=window)
    assert len(levels) == 1
    return levels[0]


slope_dirac = hv * 2 * g / (1 + g * g)
E_small = slab_edge_energy(-0.05, u)
slope_lattice = 2 * E_small / 0.05 - slab_edge_energy(-0.1, u) / 0.1
assert abs(slope_lattice / slope_dirac - 1) < 2e-3
E_dirac = hv * q_example * n_zigzag[0]
kappa = q_example * n_zigzag[2]
assert kappa > 0
E_lattice = slab_edge_energy(q_example, u, rows=400)
E_doubled = slab_edge_energy(q_example, u, rows=800)
assert abs(E_doubled - E_lattice) < 1e-7
assert abs(E_lattice / E_dirac - 1) < 0.06

# Second-neighbour hopping acts as a shift of the edge-site energy.
weak_hop = 0.01
actual_shift = slab_edge_energy(-0.05, u, weak_hop) - E_small
mapped_shift = slab_edge_energy(-0.05, u - weak_hop * (1 + g * g)) - E_small
assert abs(actual_shift / mapped_shift - 1) < 0.02
second_hop = 0.1
E_second = slab_edge_energy(q_example, u, second_hop, rows=800)


# ---- Armchair ribbon: relative valley angle of its two edges ----
def ribbon_level(lines, edge_factor=1.0):
    off = -t * np.ones(lines - 1)
    block = -t * np.eye(lines) + np.diag(off, 1) + np.diag(off, -1)
    block[0, 0] *= edge_factor
    block[-1, -1] *= edge_factor
    return min(abs(np.linalg.eigvalsh(block)))


def ribbon_angle(lines):
    width = (lines + 1) * a / 2
    overlap = np.trace(armchair_matrix(0.0) @ armchair_matrix(width)).real / 4
    return np.arccos(np.clip(overlap, -1, 1)), width


lines = 100
gamma, width = ribbon_angle(lines)
ribbon_dirac = hv * gamma / (2 * width)
ribbon_lattice = ribbon_level(lines)
assert abs(ribbon_lattice / ribbon_dirac - 1) < 0.01
left = null_space(armchair_matrix(0.0) - I4)
right_forbidden = null_space(armchair_matrix(width) + I4)


def ribbon_mismatch(eps):
    transfer = expm(1j * eps * width * np.kron(I2, pauli[0]))
    product = right_forbidden.conj().T @ transfer @ left
    return np.linalg.svd(product, compute_uv=False)[-1]


eps_root = ribbon_dirac / hv
assert ribbon_mismatch(eps_root) < 1e-9
assert min(ribbon_mismatch(x * eps_root) for x in np.linspace(0, 0.95, 40)) > 0.01
gamma_metal, _ = ribbon_angle(lines + 1)
metal_level = ribbon_level(lines + 1)
assert gamma_metal < 1e-5 and metal_level < 1e-10
edge_bond_factor = 1.1
bond_level = ribbon_level(lines + 1, edge_bond_factor)
bond_estimate = 3 * (edge_bond_factor - 1) * t / (lines + 2)
assert abs(bond_level / bond_estimate - 1) < 0.1

thermal = const.k * 300 / const.e
velocity = hv * const.e * 1e-9 / const.hbar

print(f"parameters of all allowed M: {dimension_all}")
print(f"parameters with time reversal: {dimension_T}")
print(f"largest classification error: {classification_error:.1e}")
print(f"T-broken test angles: {np.degrees(broken_angles).round(1)} deg")
for name in ("broken", "symmetric"):
    for k in (1.0, -1.0):
        text = ", ".join(f"{x:.4f}" for x in found[name, k]) or "none"
        print(f"T-{name}, k={k:+.0f}: E/(hbar v |k|) = {text}")
print(f"hopping t: {t:.2f} eV")
print(f"lattice constant a: {a:.3f} nm")
print(f"hbar v: {hv:.4f} eV nm")
print(f"velocity v: {velocity:.3e} m/s")
print(f"zigzag edge-site energy u: {u:.2f} eV")
print(f"ratio g=u/t: {g:.3f}")
print(f"zigzag n_x, n_z in valley K: {n_zigzag[0]:.4f}, {n_zigzag[2]:.4f}")
print(f"zigzag angle theta in valley K: {np.degrees(theta_zigzag):.2f} deg")
print(f"edge slope |dE/dq|, Dirac: {slope_dirac:.5f} eV nm")
print(f"edge slope, lattice, two-point extrapolation: {slope_lattice:.5f} eV nm")
print(f"example momentum q: {q_example:.2f} 1/nm")
print(f"edge energy, Dirac: {1e3 * E_dirac:.2f} meV")
print(f"edge energy, lattice: {1e3 * E_lattice:.2f} meV")
print(f"lattice-curvature shift: {1e3 * (E_lattice - E_dirac):.2f} meV")
print(f"slab shift, 400 to 800 rows: {1e3 * abs(E_doubled - E_lattice):.1e} meV")
print(f"bulk band edge at q, Dirac: {1e3 * hv * abs(q_example):.2f} meV")
print(f"amplitude decay length, Dirac: {1 / kappa:.3f} nm")
print(f"second-neighbour hopping (assumed size and sign): {second_hop:.2f} eV")
print(f"edge energy with that hopping: {1e3 * E_second:.2f} meV")
print(f"second-hopping shift: {1e3 * (E_second - E_doubled):.2f} meV")
print(f"weak-hopping shift, actual/mapped: {actual_shift / mapped_shift:.4f}")
print(f"armchair ribbon lines: {lines}")
print(f"ribbon effective width: {width:.3f} nm")
print(f"relative valley angle gamma: {np.degrees(gamma):.2f} deg")
print(f"ribbon gap, Dirac: {2e3 * ribbon_dirac:.2f} meV")
print(f"ribbon gap, lattice: {2e3 * ribbon_lattice:.2f} meV")
print(f"gap with {lines + 1} lines, equal bonds: {2e3 * metal_level:.2f} meV")
print(f"edge-bond strengthening (rough): {100 * (edge_bond_factor - 1):.0f} %")
print(f"gap with {lines + 1} lines, strong edge bonds: {2e3 * bond_level:.2f} meV")
print(f"thermal energy at 300 K: {1e3 * thermal:.2f} meV")
print("checks complete")
```

Printed output:

```
parameters of all allowed M: 4
parameters with time reversal: 3
largest classification error: 2.0e-15
T-broken test angles: [50. 80.] deg
T-broken, k=+1: E/(hbar v |k|) = 0.1736, 0.6428
T-broken, k=-1: E/(hbar v |k|) = none
T-symmetric, k=+1: E/(hbar v |k|) = 0.6428
T-symmetric, k=-1: E/(hbar v |k|) = 0.6428
hopping t: 3.00 eV
lattice constant a: 0.250 nm
hbar v: 0.6495 eV nm
velocity v: 9.868e+05 m/s
zigzag edge-site energy u: 0.60 eV
ratio g=u/t: 0.200
zigzag n_x, n_z in valley K: -0.3846, -0.9231
zigzag angle theta in valley K: -112.62 deg
edge slope |dE/dq|, Dirac: 0.24982 eV nm
edge slope, lattice, two-point extrapolation: 0.24983 eV nm
example momentum q: -0.20 1/nm
edge energy, Dirac: 49.96 meV
edge energy, lattice: 49.38 meV
lattice-curvature shift: -0.59 meV
slab shift, 400 to 800 rows: 4.9e-12 meV
bulk band edge at q, Dirac: 129.90 meV
amplitude decay length, Dirac: 5.417 nm
second-neighbour hopping (assumed size and sign): 0.10 eV
edge energy with that hopping: 41.40 meV
second-hopping shift: -7.98 meV
weak-hopping shift, actual/mapped: 0.9980
armchair ribbon lines: 100
ribbon effective width: 12.625 nm
relative valley angle gamma: 120.00 deg
ribbon gap, Dirac: 107.75 meV
ribbon gap, lattice: 108.07 meV
gap with 101 lines, equal bonds: 0.00 meV
edge-bond strengthening (rough): 10 %
gap with 101 lines, strong edge bonds: 16.79 meV
thermal energy at 300 K: 25.85 meV
checks complete
```
